# Two-Mask Layout Decomposition and the Odd-Cycle Criterion: test program

```python
"""
Result under test: whole layout features can be divided between two masks
without a same-mask gap below s if and only if their conflict graph has no
odd cycle. If there is none, the number of legal assignments is 2**c.

Symbols: s    = minimum same-mask spacing (nm)
         gap  = shortest edge-to-edge distance of two features (nm)
         edge = pair of features with gap < s
         d    = fewest edges from the root of a component to a feature
         c    = number of connected components of the conflict graph
Rectangles are (x_left, y_bottom, x_right, y_top) in whole nanometres.
"""
from collections import deque
from itertools import combinations, permutations
import numpy as np
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial.distance import cdist


def gap_squared(a, b):
    dx = max(a[0] - b[2], b[0] - a[2], 0)
    dy = max(a[1] - b[3], b[1] - a[3], 0)
    return dx * dx + dy * dy


def conflict_edges(rects, s, exempt=()):
    return [(i, j) for i, j in combinations(range(len(rects)), 2)
            if (i, j) not in exempt and gap_squared(rects[i], rects[j]) < s * s]


def violations_of_all_assignments(n, edges):
    """Number of same-mask conflicts for each of the 2**n assignments."""
    codes = np.arange(2 ** n)
    bad = np.zeros(2 ** n, dtype=int)
    for i, j in edges:
        bad += 1 - (((codes >> i) ^ (codes >> j)) & 1)
    return bad


def component_count(n, edges):
    matrix = np.zeros((n, n), dtype=int)
    for i, j in edges:
        matrix[i, j] = 1
    return connected_components(csr_matrix(matrix), directed=False)[0]


def distances_and_odd_cycle(n, edges):
    """Breadth-first distances, and an odd cycle if parity assignment fails."""
    neighbours = [[] for _ in range(n)]
    for i, j in edges:
        neighbours[i].append(j)
        neighbours[j].append(i)
    d, parent = [None] * n, [None] * n
    for root in range(n):
        if d[root] is not None:
            continue
        d[root] = 0
        queue = deque([root])
        while queue:
            u = queue.popleft()
            for w in neighbours[u]:
                if d[w] is None:
                    d[w], parent[w] = d[u] + 1, u
                    queue.append(w)
    for u, w in edges:
        assert abs(d[u] - d[w]) <= 1
    for u, w in edges:
        if d[u] == d[w]:
            left, right = [u], [w]
            while left[-1] != right[-1]:
                left.append(parent[left[-1]])
                right.append(parent[right[-1]])
            return d, left + right[:-1][::-1]
    return d, None


def check_odd_cycle(cycle, edges):
    edge_set = {frozenset(e) for e in edges}
    assert len(cycle) % 2 == 1 and len(cycle) >= 3
    assert len(set(cycle)) == len(cycle)
    for k in range(len(cycle)):
        assert frozenset((cycle[k - 1], cycle[k])) in edge_set


# ---- Exhaustive test: every graph on six labelled vertices ----
n_small = 6
pairs = list(combinations(range(n_small), 2))
bit = {frozenset(p): 1 << k for k, p in enumerate(pairs)}
odd_cycle_masks = set()
for length in (3, 5):
    for chosen in combinations(range(n_small), length):
        for rest in permutations(chosen[1:]):
            ring = (chosen[0],) + rest
            odd_cycle_masks.add(sum(bit[frozenset((ring[k - 1], ring[k]))]
                                    for k in range(length)))
graphs = np.arange(2 ** len(pairs))
has_odd_cycle = np.zeros(len(graphs), dtype=bool)
for mask in odd_cycle_masks:
    has_odd_cycle |= (graphs & mask) == mask
legal_count = np.zeros(len(graphs), dtype=int)
for code in range(2 ** n_small):
    same_mask = sum(bit[frozenset((i, j))] for i, j in pairs
                    if (code >> i) & 1 == (code >> j) & 1)
    legal_count += (graphs & same_mask) == 0
assert np.array_equal(legal_count > 0, ~has_odd_cycle)
for graph in graphs[~has_odd_cycle]:
    edges = [p for k, p in enumerate(pairs) if (int(graph) >> k) & 1]
    assert legal_count[graph] == 2 ** component_count(n_small, edges)

# ---- Random rectangle layouts: construction against enumeration ----
s = 64
rng = np.random.default_rng(7)
n_random, layouts = 10, 400
solvable = blocked = 0
for _ in range(layouts):
    box = int(rng.integers(450, 901))
    rects = []
    while len(rects) < n_random:
        x, y = (int(v) for v in rng.integers(0, box, 2))
        width, height = 40, int(rng.integers(40, 121))
        if rng.random() < 0.5:
            width, height = height, width
        new = (x, y, x + width, y + height)
        if all(gap_squared(new, old) >= 20 ** 2 for old in rects):
            rects.append(new)
    edges = conflict_edges(rects, s)
    bad = violations_of_all_assignments(n_random, edges)
    d, cycle = distances_and_odd_cycle(n_random, edges)
    if cycle is None:
        code = sum((d[v] % 2) << v for v in range(n_random))
        assert bad[code] == 0
        assert np.sum(bad == 0) == 2 ** component_count(n_random, edges)
        solvable += 1
    else:
        check_odd_cycle(cycle, edges)
        assert bad.min() > 0
        blocked += 1
assert solvable > 10 and blocked > 10

# ---- Worked example: six square contacts ----
side = 40
centres = [(0, 0), (100, 0), (130, 95), (50, 150), (-30, 95), (50, 250)]


def contacts(points):
    h = side // 2
    return [(x - h, y - h, x + h, y + h) for x, y in points]


def boundary_points(r):
    xs, ys = range(r[0], r[2] + 1), range(r[1], r[3] + 1)
    return np.array([(x, y) for x in xs for y in (r[1], r[3])]
                    + [(x, y) for y in ys for x in (r[0], r[2])])


def name(items):
    return "-".join(str(v + 1) for v in items)


before = contacts(centres)
for a, b in combinations(before, 2):
    direct = cdist(boundary_points(a), boundary_points(b)).min()
    assert abs(direct - np.sqrt(gap_squared(a, b))) < 1e-9
edges_before = conflict_edges(before, s)
d_before, cycle_before = distances_and_odd_cycle(6, edges_before)
bad_before = violations_of_all_assignments(6, edges_before)
assert cycle_before is not None and bad_before.min() > 0
check_odd_cycle(cycle_before, edges_before)
edge_set = set(edges_before)
triangles = sum(all(p in edge_set for p in combinations(t, 2))
                for t in combinations(range(6), 3))
assert triangles == 0

shift = 10
moved_centres = list(centres)
moved_centres[1] = (centres[1][0] + shift, centres[1][1])
after = contacts(moved_centres)
edges_after = conflict_edges(after, s)
d_after, cycle_after = distances_and_odd_cycle(6, edges_after)
bad_after = violations_of_all_assignments(6, edges_after)
assert cycle_after is None
masks = [[v for v in range(6) if d_after[v] % 2 == p] for p in (0, 1)]
mask_gaps = [min(np.sqrt(gap_squared(after[i], after[j]))
                 for i, j in combinations(m, 2)) for m in masks]
assert min(mask_gaps) >= s

# ---- Stitch: long line 1 below shorter lines 2 and 3 ----
whole = [(0, 0, 300, 40), (0, 100, 120, 140), (180, 100, 300, 140)]
edges_whole = conflict_edges(whole, s)
bad_whole = violations_of_all_assignments(3, edges_whole)
assert len(edges_whole) == 3 and bad_whole.min() > 0
# Order after the split: left piece, right piece, line 2, line 3.
split = [(0, 0, 155, 40), (145, 0, 300, 40), whole[1], whole[2]]
overlap = split[0][2] - split[1][0]
edges_split = conflict_edges(split, s, exempt={(0, 1)})
d_split, cycle_split = distances_and_odd_cycle(4, edges_split)
bad_split = violations_of_all_assignments(4, edges_split)
assert cycle_split is None and bad_split.min() == 0
labels = ["1-left", "1-right", "2", "3"]

print("Graphs on six labelled vertices:", len(graphs))
print("  without odd cycle (all assignable):", int(np.sum(~has_odd_cycle)))
print("  with odd cycle (none assignable):", int(np.sum(has_odd_cycle)))
print("Random layouts of", n_random, "rectangles:", layouts)
print("  assignable:", solvable, " blocked by an odd cycle:", blocked)
print("Minimum same-mask spacing s:", s, "nm; contact side:", side, "nm")
for v, (x, y) in enumerate(centres):
    print(f"Contact {v + 1}: centre ({x}, {y}) nm, d before move = {d_before[v]}")
for i, j in edges_before:
    print(f"Conflict {i + 1}-{j + 1}: gap "
          f"{np.sqrt(gap_squared(before[i], before[j])):.1f} nm")
print("Triangles in the conflict graph:", triangles)
print("Odd cycle found:", name(cycle_before), " length:", len(cycle_before))
print("Assignments tried:", len(bad_before),
      " legal:", int(np.sum(bad_before == 0)))
print("Fewest violated spacings before move:", int(bad_before.min()))
print("Contact 2 moved in +x by", shift, "nm; new centre:",
      moved_centres[1], "nm")
print(f"Gap 1-2 after move: {np.sqrt(gap_squared(after[0], after[1])):.1f} nm")
print("Conflicts after move:", ", ".join(name(e) for e in edges_after))
print("d after move, contacts 1 to 6:", d_after)
for letter, members, smallest in zip("AB", masks, mask_gaps):
    print(f"Mask {letter}: contacts {[v + 1 for v in members]}, "
          f"smallest gap {smallest:.1f} nm")
print("Components after move:", component_count(6, edges_after),
      " legal assignments:", int(np.sum(bad_after == 0)))
for v, r in enumerate(whole):
    print(f"Stitch layout, line {v + 1}: x {r[0]} to {r[2]} nm, "
          f"y {r[1]} to {r[3]} nm")
for i, j in edges_whole:
    print(f"Whole-line conflict {i + 1}-{j + 1}: gap "
          f"{np.sqrt(gap_squared(whole[i], whole[j])):.1f} nm")
print("Legal assignments with whole lines:", int(np.sum(bad_whole == 0)))
print(f"Line 1 pieces: x {split[0][0]} to {split[0][2]} nm and "
      f"{split[1][0]} to {split[1][2]} nm; overlap {overlap} nm")
print(f"Gap 1-left to 3: {np.sqrt(gap_squared(split[0], split[3])):.1f} nm; "
      f"1-right to 2: {np.sqrt(gap_squared(split[1], split[2])):.1f} nm")
print("Conflicts after split:",
      ", ".join(labels[i] + " with " + labels[j] for i, j in edges_split))
for parity, letter in enumerate("AB"):
    print(f"Stitched mask {letter}:",
          ", ".join(labels[v] for v in range(4) if d_split[v] % 2 == parity))
print("Legal assignments after split:", int(np.sum(bad_split == 0)))
print("tests ok")
```

Running it gives:

```
Graphs on six labelled vertices: 32768
  without odd cycle (all assignable): 5177
  with odd cycle (none assignable): 27591
Random layouts of 10 rectangles: 400
  assignable: 353  blocked by an odd cycle: 47
Minimum same-mask spacing s: 64 nm; contact side: 40 nm
Contact 1: centre (0, 0) nm, d before move = 0
Contact 2: centre (100, 0) nm, d before move = 1
Contact 3: centre (130, 95) nm, d before move = 2
Contact 4: centre (50, 150) nm, d before move = 2
Contact 5: centre (-30, 95) nm, d before move = 1
Contact 6: centre (50, 250) nm, d before move = 3
Conflict 1-2: gap 60.0 nm
Conflict 1-5: gap 55.0 nm
Conflict 2-3: gap 55.0 nm
Conflict 3-4: gap 42.7 nm
Conflict 4-5: gap 42.7 nm
Conflict 4-6: gap 60.0 nm
Triangles in the conflict graph: 0
Odd cycle found: 3-2-1-5-4  length: 5
Assignments tried: 64  legal: 0
Fewest violated spacings before move: 1
Contact 2 moved in +x by 10 nm; new centre: (110, 0) nm
Gap 1-2 after move: 70.0 nm
Conflicts after move: 1-5, 2-3, 3-4, 4-5, 4-6
d after move, contacts 1 to 6: [0, 4, 3, 2, 1, 3]
Mask A: contacts [1, 2, 4], smallest gap 70.0 nm
Mask B: contacts [3, 5, 6], smallest gap 120.0 nm
Components after move: 1  legal assignments: 2
Stitch layout, line 1: x 0 to 300 nm, y 0 to 40 nm
Stitch layout, line 2: x 0 to 120 nm, y 100 to 140 nm
Stitch layout, line 3: x 180 to 300 nm, y 100 to 140 nm
Whole-line conflict 1-2: gap 60.0 nm
Whole-line conflict 1-3: gap 60.0 nm
Whole-line conflict 2-3: gap 60.0 nm
Legal assignments with whole lines: 0
Line 1 pieces: x 0 to 155 nm and 145 to 300 nm; overlap 10 nm
Gap 1-left to 3: 65.0 nm; 1-right to 2: 65.0 nm
Conflicts after split: 1-left with 2, 1-right with 3, 2 with 3
Stitched mask A: 1-left, 3
Stitched mask B: 1-right, 2
Legal assignments after split: 2
tests ok
```
